**Tilt of the scattering vector in a fixed-incidence diffraction scan**

In a coplanar scan at incidence angle α, the scattering vector is tilted from the film normal by ψ = θ − α, where 2θ is the scattering angle. To first order, the measured strain is ε⊥ + (ε∥ − ε⊥) sin²ψ, with ε⊥ the out-of-plane and ε∥ the in-plane strain. The program asserts the tilt from explicit wavevectors and the spacing law from a numerical solution of the diffraction condition in a strained lattice. It also asserts the refraction shift, the isotropic Hooke's law results and the uniform-stress average over anisotropic grains. For a model TiN film at −3 GPa and α = 1°, the true out-of-plane strain is 0.301%, but the refraction-corrected peaks give values from 0.230% (111) down to −0.002% (222). Misread as out-of-plane strains, these imply stresses from −2.29 to +0.02 GPa. A straight line in sin²ψ recovers strains of 0.301% and −0.498%, against true values of 0.301% and −0.500%. The output also sizes refraction, elastic anisotropy, a detector zero error and the peak width of a 10 nm grain.

## Numerical verification

```python
"""
Result under test: in a coplanar diffraction scan at fixed incidence angle
alpha, the scattering vector is tilted from the film normal by
psi = theta - alpha (theta = half the scattering angle two_theta).
A peak thus gives the lattice spacing along that tilted direction:
strain(psi) = e_perp + (e_par - e_perp) sin(psi)^2,
with e_perp the out-of-plane and e_par the in-plane strain of the film.
Axes: x along the beam's surface projection, z along the film normal.
delta: refractive index decrement, n = 1 - delta.
Lengths in nm, stresses in GPa, angles in rad unless printed in degrees.
TiN lattice and elastic constants are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

deg = np.pi / 180
wavelength = 0.15406            # copper K-alpha-1
k0 = 2 * np.pi / wavelength
a0 = 0.424                      # stress-free TiN lattice parameter
C11, C12, C44 = 600.0, 130.0, 165.0
stress = -3.0                   # equal biaxial film stress
alpha = 1.0 * deg
reflections = [(1, 1, 1), (2, 0, 0), (2, 2, 0), (3, 1, 1), (2, 2, 2)]


def tilt_from_vectors(two_theta, incidence):
    """Length and tilt of Q, from the two wavevectors themselves."""
    k_in = k0 * np.array([np.cos(incidence), -np.sin(incidence)])
    exit_angle = two_theta - incidence
    k_out = k0 * np.array([np.cos(exit_angle), np.sin(exit_angle)])
    q = k_out - k_in
    return np.hypot(*q), np.arctan2(-q[0], q[1])


for inc in np.array([0.3, 0.5, 1.0, 5.0, 20.0]) * deg:
    for tt in np.array([25.0, 40.0, 75.0, 120.0]) * deg:
        length, tilt = tilt_from_vectors(tt, inc)
        assert abs(tilt - (tt / 2 - inc)) < 1e-12
        assert abs(length - 2 * k0 * np.sin(tt / 2)) < 1e-10


def laue_peak(d0, e_par, e_perp, incidence, delta):
    """Find the grain that diffracts in a strained, refracting film.
    Returns the external scattering angle and the tilt of its plane normal."""
    n = 1 - delta
    kx = k0 * np.cos(incidence)
    k_in = np.array([kx, -np.sqrt((n * k0)**2 - kx**2)])
    inner = np.arctan2(-k_in[1], kx)

    def reciprocal(chi):
        g = 2 * np.pi / d0 * np.array([-np.sin(chi), np.cos(chi)])
        return g / np.array([1 + e_par, 1 + e_perp])

    def mismatch(chi):
        g = reciprocal(chi)
        return 2 * k_in @ g + g @ g

    chi = brentq(mismatch, -inner, np.pi / 2 - inner, xtol=1e-14)
    g = reciprocal(chi)
    out_x = k_in[0] + g[0]
    out_z = np.sqrt(k0**2 - out_x**2)
    return incidence + np.arctan2(out_z, out_x), np.arctan2(-g[0], g[1])


# Cubic compliance and the uniform-stress average over grains
C = np.zeros((6, 6))
C[:3, :3] = C12
C[np.arange(3), np.arange(3)] = C11
C[np.arange(3, 6), np.arange(3, 6)] = C44
S = np.linalg.inv(C)
S11, S12, S44 = S[0, 0], S[0, 1], S[3, 3]
S0 = S11 - S12 - S44 / 2


def gamma(hkl):
    h, k, l = np.array(hkl, float)**2
    return (h * k + k * l + l * h) / (h + k + l)**2


def grain_strain_formula(g, psi):
    return stress * (2 * (S12 + S0 * g)
                     + (S11 - S12 - 3 * S0 * g) * np.sin(psi)**2)


def grain_strain_average(hkl, psi):
    """Full tensor Hooke's law, averaged over grain rotation about Q."""
    q = np.array(hkl, float)
    q /= np.linalg.norm(q)
    u = np.cross(q, [0.3, -0.5, 0.8])
    u /= np.linalg.norm(u)
    v = np.cross(q, u)
    total = 0.0
    for phi in 2 * np.pi * np.arange(12) / 12:
        normal = np.cos(psi) * q + np.sin(psi) * (
            np.cos(phi) * u + np.sin(phi) * v)
        s = stress * (np.eye(3) - np.outer(normal, normal))
        e = S @ np.array([s[0, 0], s[1, 1], s[2, 2],
                          s[1, 2], s[0, 2], s[0, 1]])
        tensor = np.array([[e[0], e[5] / 2, e[4] / 2],
                           [e[5] / 2, e[1], e[3] / 2],
                           [e[4] / 2, e[3] / 2, e[2]]])
        total += q @ tensor @ q / 12
    return total


for hkl in reflections:
    for psi in (0.0, 0.3, 0.9):
        assert abs(grain_strain_average(hkl, psi)
                   - grain_strain_formula(gamma(hkl), psi)) < 1e-12

# Orientation mean of gamma by quadrature on the sphere
nodes, weights = np.polynomial.legendre.leggauss(8)
mean_gamma = 0.0
for z, w in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(16) / 16:
        r = np.sqrt(1 - z * z)
        mean_gamma += w / 32 * gamma((r * np.cos(phi), r * np.sin(phi), z))
assert abs(mean_gamma - 1 / 5) < 1e-12

minus_nu_over_E = S12 + S0 / 5
one_plus_nu_over_E = S11 - S12 - 3 * S0 / 5
E = 1 / (one_plus_nu_over_E + minus_nu_over_E)
nu = -minus_nu_over_E * E
e_par = (1 - nu) * stress / E
e_perp = -2 * nu * stress / E

# Isotropic Hooke's law solved from its stiffness matrix
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
shear = E / (2 * (1 + nu))
stiffness = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
solved = np.linalg.solve(stiffness, [stress, stress, 0.0])
assert np.allclose(solved, [e_par, e_par, e_perp], atol=1e-12, rtol=0)


def exact_ratio(psi, ep, ez):
    return np.hypot((1 + ep) * np.sin(psi), (1 + ez) * np.cos(psi))


# Strain-free tilt; small strain makes second-order terms negligible
small = 1e-3
psi_free = brentq(lambda p: exact_ratio(p, small * e_par, small * e_perp) - 1,
                  0, np.pi / 2, xtol=1e-13)
assert abs(np.sin(psi_free)**2 - 2 * nu / (1 + nu)) < 1e-5

# Spacing law against Laue's condition, without refraction
for hkl in reflections:
    d0 = a0 / np.linalg.norm(hkl)
    tt, tilt = laue_peak(d0, e_par, e_perp, alpha, 0.0)
    ratio = wavelength / (2 * np.sin(tt / 2)) / d0
    assert abs(tilt - (tt / 2 - alpha)) < 1e-10
    assert abs(ratio - exact_ratio(tilt, e_par, e_perp)) < 1e-10
    linear = e_perp + (e_par - e_perp) * np.sin(tilt)**2
    assert abs(ratio - 1 - linear) < 2e-5      # square of the strains
    # Symmetric setting: incidence equals the Bragg angle
    bragg = np.arcsin(wavelength / (2 * d0 * (1 + e_perp)))
    tt_sym, tilt_sym = laue_peak(d0, e_par, e_perp, bragg, 0.0)
    assert abs(tilt_sym) < 1e-10 and abs(tt_sym - 2 * bragg) < 1e-10

# Refraction: four Ti and four N atoms per cubic cell
electron_density = 4 * (22 + 7) / (a0 * 1e-9)**3
r_e = const.physical_constants['classical electron radius'][0]
delta = r_e * (wavelength * 1e-9)**2 * electron_density / (2 * np.pi)
plasma_sq = electron_density * const.e**2 / (const.epsilon_0 * const.m_e)
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
assert abs(1 - np.sqrt(1 - plasma_sq / omega**2) - delta) < 1e-4 * delta
critical = np.sqrt(2 * delta)
alpha_in = np.sqrt(alpha**2 - 2 * delta)


def refraction_shift(two_theta):
    return alpha - alpha_in + delta * (
        2 * np.tan(two_theta / 2) + 1 / np.tan(two_theta - alpha))


for hkl in reflections:
    d0 = a0 / np.linalg.norm(hkl)
    plain = laue_peak(d0, 0, 0, alpha, 0.0)[0]
    bent = laue_peak(d0, 0, 0, alpha, delta)[0]
    assert abs(bent - plain - refraction_shift(plain)) < 1e-6

# Simulated scan and its reading
rows = []
for hkl in reflections:
    d0 = a0 / np.linalg.norm(hkl)
    tt, true_tilt = laue_peak(d0, e_par, e_perp, alpha, delta)
    raw = wavelength / (2 * np.sin(tt / 2)) / d0 - 1
    tt_corr = tt - refraction_shift(tt)
    corr = wavelength / (2 * np.sin(tt_corr / 2)) / d0 - 1
    psi = tt_corr / 2 - alpha_in
    assert abs(psi - true_tilt) < 1e-4
    rows.append((tt, psi, raw, corr, -E * corr / (2 * nu),
                 grain_strain_formula(gamma(hkl), psi),
                 refraction_shift(tt), tt / 2 - alpha))
data = np.array(rows)
slope, intercept = np.polyfit(np.sin(data[:, 1])**2, data[:, 3], 1)
fit_perp, fit_par = intercept, intercept + slope
# Terms of second order in strain limit the straight-line fit
assert abs(fit_perp - e_perp) < 5e-5 and abs(fit_par - e_par) < 5e-5
# Every peak understates the out-of-plane strain, more so at higher angle
assert np.all(data[:, 3] < e_perp) and np.all(np.diff(data[:, 3]) < 0)

# Detector zero error and peak width of small grains, for the 111 peak
theta111 = data[0, 0] / 2
zero_error = 0.01 * deg
zero_strain = np.sin(theta111) / np.sin(theta111 + zero_error / 2) - 1
assert abs(zero_strain + zero_error / 2 / np.tan(theta111)) < 1e-6
d111 = a0 / np.sqrt(3)
planes = round(10 / d111)
bragg111 = np.arcsin(wavelength / (2 * d111))


def interference(offset):
    phase = k0 * d111 * np.sin(bragg111 + offset / 2)
    return (np.sin(planes * phase) / (planes * np.sin(phase)))**2 - 0.5


width = (brentq(interference, 1e-5, 0.015)
         - brentq(interference, -0.015, -1e-5))
grain = planes * d111
assert abs(width / (0.886 * wavelength / (grain * np.cos(bragg111))) - 1) < 0.02

print("INPUTS")
print(f"wavelength = {wavelength:.5f} nm")
print(f"incidence angle = {alpha / deg:.2f} deg")
print(f"TiN stress-free lattice parameter (rough) = {a0:.3f} nm")
print(f"C11, C12, C44 (rough) = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"film stress = {stress:.2f} GPa")
print("GEOMETRY EXAMPLE")
demo = tilt_from_vectors(30 * deg, 0.5 * deg)[1] / deg
print(f"tilt at two_theta 30 deg, incidence 0.5 deg = {demo:.2f} deg")
print("ISOTROPIC FILM")
print(f"S11, S12, S44 = {1e3*S11:.4f}, {1e3*S12:.4f}, {1e3*S44:.4f} 1/TPa")
print(f"S0 = {1e3 * S0:.4f} 1/TPa; mean gamma = {mean_gamma:.4f}")
print(f"Young modulus = {E:.1f} GPa; Poisson ratio = {nu:.4f}")
print(f"true in-plane strain = {100 * e_par:.4f} %")
print(f"true out-of-plane strain = {100 * e_perp:.4f} %")
print(f"strain-free tilt = {psi_free / deg:.2f} deg")
print(f"sin^2 of strain-free tilt = {np.sin(psi_free)**2:.4f}")
print("REFRACTION")
print(f"delta = {delta:.3e}; critical angle = {critical / deg:.3f} deg")
print(f"incidence angle inside film = {alpha_in / deg:.4f} deg")
print("SCAN: external two_theta, theta-alpha, tilt in film (deg), sin^2")
for hkl, r in zip(reflections, data):
    name = "".join(map(str, hkl))
    print(f"{name}: {r[0]/deg:.3f}, {r[7]/deg:.2f}, {r[1]/deg:.2f}, "
          f"{np.sin(r[1])**2:.4f}")
print("READING: raw strain (%), refraction-corrected strain (%),")
print("  stress if misread as out-of-plane (GPa), apparent a (nm)")
for hkl, r in zip(reflections, data):
    name = "".join(map(str, hkl))
    print(f"{name}: {100*r[2]:.4f}, {100*r[3]:.4f}, {r[4]:.3f}, "
          f"{a0*(1+r[3]):.5f}")
print(f"a along film normal = {a0 * (1 + e_perp):.5f} nm")
print(f"line fit: out-of-plane strain = {100 * fit_perp:.4f} %")
print(f"line fit: in-plane strain = {100 * fit_par:.4f} %")
print("NEGLECTED OR CORRECTED EFFECTS")
print("refraction shift (deg), anisotropic uniform-stress strain (%)")
for hkl, r in zip(reflections, data):
    name = "".join(map(str, hkl))
    print(f"{name}: {r[6]/deg:.4f}, {100*r[5]:.4f}")
print(f"111 minus 222 strain, isotropic = {100*(data[0,3]-data[4,3]):.4f} %")
print(f"111 minus 222 strain, anisotropic = {100*(data[0,5]-data[4,5]):.4f} %")
print(f"111 strain error from +0.01 deg zero error = {100*zero_strain:.4f} %")
print(f"111 width for {grain:.2f} nm grain = {width / deg:.3f} deg")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS
wavelength = 0.15406 nm
incidence angle = 1.00 deg
TiN stress-free lattice parameter (rough) = 0.424 nm
C11, C12, C44 (rough) = 600, 130, 165 GPa
film stress = -3.00 GPa
GEOMETRY EXAMPLE
tilt at two_theta 30 deg, incidence 0.5 deg = 14.50 deg
ISOTROPIC FILM
S11, S12, S44 = 1.8060, -0.3216, 6.0606 1/TPa
S0 = -0.9026 1/TPa; mean gamma = 0.2000
Young modulus = 461.4 GPa; Poisson ratio = 0.2317
true in-plane strain = -0.4995 %
true out-of-plane strain = 0.3013 %
strain-free tilt = 37.84 deg
sin^2 of strain-free tilt = 0.3763
REFRACTION
delta = 1.620e-05; critical angle = 0.326 deg
incidence angle inside film = 0.9453 deg
SCAN: external two_theta, theta-alpha, tilt in film (deg), sin^2
111: 36.651, 17.33, 17.35, 0.0889
200: 42.577, 20.29, 20.31, 0.1205
220: 61.828, 29.91, 29.94, 0.2491
311: 74.140, 36.07, 36.10, 0.3471
222: 78.061, 38.03, 38.06, 0.3800
READING: raw strain (%), refraction-corrected strain (%),
  stress if misread as out-of-plane (GPa), apparent a (nm)
111: 0.0809, 0.2303, -2.294, 0.42498
200: 0.0784, 0.2051, -2.042, 0.42487
220: 0.0203, 0.1024, -1.020, 0.42443
311: -0.0411, 0.0241, -0.240, 0.42410
222: -0.0630, -0.0023, 0.022, 0.42399
a along film normal = 0.42528 nm
line fit: out-of-plane strain = 0.3014 %
line fit: in-plane strain = -0.4977 %
NEGLECTED OR CORRECTED EFFECTS
refraction shift (deg), anisotropic uniform-stress strain (%)
111: 0.0566, 0.2926
200: 0.0564, 0.1160
220: 0.0563, 0.1188
311: 0.0564, 0.0122
222: 0.0564, 0.0280
111 minus 222 strain, isotropic = 0.2326 %
111 minus 222 strain, anisotropic = 0.2646 %
111 strain error from +0.01 deg zero error = -0.0263 %
111 width for 10.04 nm grain = 0.821 deg
ALL CHECKS PASSED
```
